\section*{Transit time and the limit of quasi-static operation}

\subsection*{Premises and conventions}

I treat an n-channel MOSFET of width $W$ and length $L$, with $x=0$ at the source and $x=L$ at the drain. Primes mark quantities per gate area. I write $\sigma(x,t)=|Q_I'|$ for the magnitude of the inversion charge and $I(x,t)$ for the channel current, counted positive from drain to source. Electrons move towards $+x$ with mean velocity $v$, so
\begin{equation}
I=W\sigma v,\qquad W\frac{\partial\sigma}{\partial t}=-\frac{\partial I}{\partial x}.
\label{cont}
\end{equation}
The second relation is charge conservation without recombination or leakage. In the static state $I=I_D$ is uniform. I define the transit time by the total inversion charge and the static current:
\begin{equation}
\tau=\frac{|Q_I|}{I_D}=\frac{1}{I_D}\int_0^L W\sigma\,dx=\int_0^L\frac{dx}{v}.
\label{tau}
\end{equation}
The last form shows that $\tau$ is the time taken to cross at the local mean velocity. If $v\le v_{sat}$ everywhere, then
\begin{equation}
\tau\ge L/v_{sat}.
\label{bound}
\end{equation}

For strong inversion I assume drift transport and a charge linear in the channel-to-body voltage $V_{CB}$, with constant $\alpha$ and $V_{T0}$:
\begin{equation}
\sigma=C_{ox}'q,\quad q=V_{GB}-V_{T0}-\alpha V_{CB},\quad V_{ov}=q(0)=V_{GB}-V_{T0}-\alpha V_{SB}.
\label{charge}
\end{equation}
For the velocity I adopt the model law
\begin{equation}
v=\frac{\mu E}{1+\mu E/v_{sat}},\qquad E=\frac{dV_{CB}}{dx}=-\frac1\alpha\frac{dq}{dx},
\label{vel}
\end{equation}
with constant $\mu$. I keep $L$ fixed in saturation, and hold the channel at its state of maximum current once the drain voltage has reached that point.

\subsection*{Strong inversion, saturation}

Putting (\ref{vel}) into $I_D=WC_{ox}'qv$ gives $I_D(1+\mu E/v_{sat})=WC_{ox}'\mu qE$. I integrate over the channel, with $q(L)=rV_{ov}$, and set $\lambda=\mu V_{ov}/(\alpha v_{sat}L)$:
\begin{equation}
I_D=WC_{ox}'v_{sat}V_{ov}\,\frac{\lambda(1-r^2)}{2[1+\lambda(1-r)]}.
\end{equation}
Its derivative with respect to $r$ has the sign of $\lambda(1-r)^2-2r$. As the drain voltage rises, $r$ falls from 1 and the current grows until this expression vanishes. With $s=\sqrt{1+2\lambda}$ the root between 0 and 1 is
\begin{equation}
r=\frac{s-1}{s+1},\qquad I_D=WC_{ox}'v_{sat}V_{ov}\,r.
\label{sat}
\end{equation}
The current follows because the root condition is equivalent to $\lambda(1-r^2)=2r[1+\lambda(1-r)]$.

Next I need the charge. With $y=q/V_{ov}$ and the current from (\ref{sat}), the transport equation becomes $dx=-L\lambda(y/r-1)\,dy$. Hence
\begin{equation}
\begin{aligned}
|Q_I|&=WLC_{ox}'V_{ov}\,\lambda\int_r^1\left(\frac{y^2}{r}-y\right)dy\\
&=WLC_{ox}'V_{ov}\,\frac{\lambda(1-r)^2(2+r)}{6r}
=WLC_{ox}'V_{ov}\,\frac{2+r}{3},
\end{aligned}
\end{equation}
where the last step uses $\lambda(1-r)^2=2r$. Dividing by the current,
\begin{equation}
\boxed{\tau=\frac{L}{v_{sat}}\,\frac{2+r}{3r}=\frac{L}{v_{sat}}\,\frac{3s+1}{3(s-1)}.}
\label{tauvs}
\end{equation}
Since $r<1$, this respects (\ref{bound}). For $\lambda\to\infty$, $r\to1$ and $\tau\to L/v_{sat}$. For $\lambda\to0$, $s-1\to\lambda$, which gives the constant-mobility result
\begin{equation}
\tau=\frac{4}{3}\frac{\alpha L^2}{\mu V_{ov}}=\frac{4}{3\omega_0},\qquad \omega_0=\frac{\mu V_{ov}}{\alpha L^2}.
\label{long}
\end{equation}

\subsection*{Weak inversion, saturation}

Here I take the surface potential as constant along the channel, so transport is by diffusion. With the Einstein relation for nondegenerate electrons and $U_T=k_BT/e$,
\begin{equation}
I_D=-W\mu U_T\frac{d\sigma}{dx}.
\end{equation}
Uniform current makes $\sigma$ linear in $x$. For $V_{DS}\gg U_T$ the drain value $\sigma(0)e^{-V_{DS}/U_T}$ tends to zero. Then $I_D=W\mu U_T\sigma(0)/L$ and $|Q_I|=WL\sigma(0)/2$, so
\begin{equation}
\boxed{\tau=\frac{L^2}{2\mu U_T}.}
\end{equation}
If I instead let the electrons leave at $v_{sat}$, the drain value is $\sigma(L)=I_D/(Wv_{sat})$. This adds a uniform charge to the triangle and gives $\tau=L^2/(2\mu U_T)+L/v_{sat}$, in accord with (\ref{bound}).

\subsection*{When the quasi-static picture is consistent}

Quasi-static operation means that $\sigma(x,t)$ is the static profile belonging to the voltages at time $t$. A static profile carries a uniform current, whereas integrating (\ref{cont}) gives
\begin{equation}
I(0,t)-I(L,t)=\frac{d|Q_I|}{dt}.
\label{diffI}
\end{equation}
The picture is therefore consistent if the right side is small compared with the current itself.

\emph{Large signal.} Let the charge build up from zero to $|Q_I|$ during a rise time $t_R$. The mean of (\ref{diffI}), divided by the final current, is $|Q_I|/(t_RI_D)=\tau/t_R$. I therefore require
\begin{equation}
t_R\gg\tau.
\label{rise}
\end{equation}

\emph{Small signal.} A gate voltage of angular frequency $\omega$ changes the current by $g_mv_g$, with $g_m=dI_D/dV_{ov}$. The ratio of the two sides is now $\omega\tau_d$, where
\begin{equation}
\tau_d=\frac{d|Q_I|/dV_{ov}}{dI_D/dV_{ov}}=\frac{L}{v_{sat}}\,\frac{3s-1}{3(s-1)}.
\label{taud}
\end{equation}
To get the last form I use $V_{ov}\propto\lambda=(s^2-1)/2$. Then $\lambda r=(s-1)^2/2$ and $\lambda(2+r)/3=(s-1)(3s+1)/6$, whose derivatives with respect to $s$ are $s-1$ and $(3s-1)/3$. The condition is $\omega\tau_d\ll1$. For constant mobility $\tau_d\to2/(3\omega_0)$, and it becomes
\begin{equation}
\omega\ll\omega_0.
\label{freq}
\end{equation}

I check this against the time-dependent equation for constant mobility. With $z=1-x/L$ and $y=q/V_{ov}$, where $V_{ov}$ is the bias value, (\ref{cont}) reads
\begin{equation}
\frac{\partial y}{\partial t}=\omega_0\frac{\partial^2}{\partial z^2}\frac{y^2}{2},\qquad
I=\frac{W\mu C_{ox}'V_{ov}^2}{\alpha L}\frac{\partial}{\partial z}\frac{y^2}{2}.
\end{equation}
The static saturated solution is $y=\sqrt z$. Let $w$ be the phasor of the small change in $y^2/2$, with time factor $e^{j\omega t}$. The change in $y$ is then $w/\sqrt z$, and with $p=j\omega/\omega_0$
\begin{equation}
w''=\frac{p}{\sqrt z}\,w,\qquad w(0)=0,\quad w(1)=\frac{v_g}{V_{ov}}.
\end{equation}
Solving in powers of $p$, I find $w=A\left(z+\tfrac{4}{15}pz^{5/2}+\tfrac1{45}p^2z^4+\dots\right)$. The drain current is proportional to $w'(0)=A$, and $A$ follows from $w(1)$:
\begin{equation}
\frac{i_d}{g_mv_g}=\frac{1}{1+\frac{4}{15}p+\frac{1}{45}p^2+\dots}
=1-\frac{4}{15}\frac{j\omega}{\omega_0}-\frac{11}{225}\frac{\omega^2}{\omega_0^2}+\dots
\end{equation}
The expansion parameter is $\omega/\omega_0$, in agreement with (\ref{freq}).

\subsection*{Where $g_m/C_{gs}$ lies}

I define $C_{gs}=-\partial Q_G/\partial V_S$ at fixed gate, drain and body voltages. With the surface potential equal to $V_{CB}$ plus a constant, potential balance across the oxide gives $Q_G'=C_{ox}'(V_{GB}-V_{CB})+\text{const}$. From (\ref{charge}), $V_{CB}=(V_{GB}-V_{T0}-q)/\alpha$. At fixed $V_{GB}$ the gate charge therefore changes by $dQ_G=d|Q_I|/\alpha$. Since $dV_{ov}=-\alpha\,dV_S$,
\begin{equation}
C_{gs}=\frac{d|Q_I|}{dV_{ov}},\qquad\boxed{\frac{g_m}{C_{gs}}=\frac1{\tau_d}\;\longrightarrow\;\frac32\,\omega_0\quad(\lambda\to0).}
\label{gmc}
\end{equation}
At $\omega=g_m/C_{gs}$ the quasi-static profile demands a current difference between the channel ends as large as the signal current itself. This intrinsic frequency thus violates $\omega\tau_d\ll1$, with or without velocity saturation.

\subsection*{Numbers for a velocity-saturated device}

I take a model Si nMOS with $L=$ 50 nm in strong-inversion saturation. The assumed parameters are $\mu=$ 250 cm$^2$/(V s), $v_{sat}=$ 100 nm/ps, $\alpha=$ 1.2 and $V_{ov}=$ 0.5 V. They give $\lambda=$ 2.08, $s=$ 2.27 and $r=$ 0.389.

The constant-mobility formula (\ref{long}) would yield 0.320 ps, which is below the bound $L/v_{sat}=$ 0.500 ps and so contradicts the velocity limit. Equation (\ref{tauvs}) gives $\tau=$ 1.02 ps, and (\ref{taud}) gives $\tau_d=$ 0.762 ps.

I now allow a current non-uniformity of 10 percent. The rise time must then be at least 10.2 ps, and the signal frequency at most 20.9 GHz. The intrinsic value $g_m/(2\pi C_{gs})$ of this model is 209 GHz, beyond the quasi-static limit just set.